**Maugis-Dugdale pull-off force across the DMT-JKR transition**

The program computes the pull-off load of an elastic sphere of radius $R$ with work of adhesion $w$, in units of $\pi wR$, as the minimum of an explicit curve in $t=\sqrt{c^2/a^2-1}$, where $a$ is the contact radius and $c$ the outer cohesive radius. The transition parameter is $\lambda=2\sigma_0[R/(\pi wK^2)]^{1/3}$, with cohesive stress $\sigma_0$ and $K=4E^*/3$, where $E^*$ is the contact modulus. The output runs from −1.99829 at $\lambda=0.01$ to −1.50002 at $\lambda=100$, approaching the DMT value −2 and the JKR value −3/2. The program asserts that the slope changes sign once in the scanned bracket for nine values of $\lambda$, and that the leading corrections at both ends agree with their series. It also asserts agreement with a ring discretization of the elastic half-space for load, approach, contact radius, pressure and pull-off. For rough inputs describing 100 nm diameter particles on silica in water, it prints 6.142 nN for silica, 5.441 nN for polystyrene and 4.742 nN for polyurethane. It then sizes neglected effects, of which a single asperity under the silica particle is the largest, cutting the force to about a tenth.

## Numerical check

```python
"""
Maugis-Dugdale adhesion of an elastic sphere (radius R) on a flat.
Result under test: the pull-off load in units of pi*w*R is the minimum of an
explicit curve P(t), and goes from -2 (DMT) to -3/2 (JKR) as lambda grows.
  w work of adhesion, s0 cohesive stress, h0 = w/s0 its range
  Es contact modulus, K = 4 Es/3, a contact radius, c outer cohesive radius
  t = sqrt(c^2/a^2 - 1), lambda = 2 s0 (R/(pi w K^2))^(1/3)
  A = a/L with L = (pi w R^2/K)^(1/3); approach D in units of L^2/R
Compression is positive. The independent check is a ring discretization of
the half-space in units R = K = pi*w = 1, with unilateral contact.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipe, ellipk

pi = np.pi


def shape_functions(t):
    theta = np.arctan(t)
    m = np.sqrt(1 + t * t)
    f1 = t + (t * t - 1) * theta
    f2 = t * theta - t * t / (1 + m)
    f3 = t + (1 + t * t) * theta
    return theta, m, f1, f2, f3


def curve(t, lam):
    """Contact radius, load and approach at curve parameter t."""
    theta, m, f1, f2, f3 = shape_functions(t)
    alpha, beta = lam * f1 / 2, 4 * lam**2 * f2 / 3
    A = 2 / (beta + np.sqrt(beta**2 + 4 * alpha))
    return A, A**3 - lam * A**2 * f3, A**2 - 4 * lam * A * t / 3


def load_slope(t, lam):
    """(dP/dt)/A along the curve."""
    theta, m, f1, f2, f3 = shape_functions(t)
    alpha, beta = lam * f1 / 2, 4 * lam**2 * f2 / 3
    A = curve(t, lam)[0]
    d_alpha = lam * (t * t / (1 + t * t) + t * theta)
    d_beta = 4 * lam**2 / 3 * (theta + t / (1 + t * t) - t / m)
    dA = -(d_alpha * A**2 + d_beta * A) / (2 * alpha * A + beta)
    return (3 * A - 2 * lam * f3) * dA - lam * A * (2 + 2 * t * theta)


def bracket(lam):
    return 0.05 / lam, 20 * (lam**-1.5 + 1 / lam)


def pull_off(lam):
    lo, hi = bracket(lam)
    x = brentq(lambda y: load_slope(np.exp(y), lam),
               np.log(lo), np.log(hi), xtol=1e-13)
    t = np.exp(x)
    return (t,) + tuple(curve(t, lam))


# ---------- independent half-space solver (R = K = pi*w = 1) ----------
ES_UNIT = 0.75


def disk_displacement(r, b):
    """Surface displacement at r from unit pressure on a disk of radius b."""
    inside = b * ellipe(np.minimum(r / b, 1.0)**2)
    k = np.minimum(b / r, 1 - 1e-12)**2
    outside = r * (ellipe(k) - (1 - k) * ellipk(k))
    return 4 / (pi * ES_UNIT) * np.where(r <= b, inside, outside)


def ring_tables(N):
    r = np.append((np.arange(N) + 0.5) / N, 1.0)
    edges = np.arange(1, N + 1) / N
    D = disk_displacement(r[:, None], edges[None, :])
    return r, np.diff(D, axis=1, prepend=0), D[:, -1]


def ring_solution(c, lam, tables):
    """Unilateral contact under cohesive stress on r<c, gap h0 at r=c."""
    r, M, full = tables
    N = len(r) - 1
    s0, h0 = lam / 2, 2 / (pi * lam)
    rhs = -(c * r)**2 / 2 + s0 * c * full
    rhs[-1] += h0

    def trial(n):
        rows = np.r_[0:n, N]
        mat = -np.ones((n + 1, n + 1))
        mat[:, :n] = c * M[rows, :n]
        return np.linalg.solve(mat, rhs[rows])

    if trial(1)[0] < 0:
        return None
    lo, hi = 1, N
    while hi - lo > 1:
        mid = (lo + hi) // 2
        if trial(mid)[mid - 1] >= 0:
            lo = mid
        else:
            hi = mid
    x = trial(lo)
    q = x[:lo]
    area = pi * c**2 * (2 * np.arange(lo) + 1) / N**2
    return q @ area - s0 * pi * c**2, x[lo], lo * c / N, c * r[:lo], q - s0


# ---------- transition table, uniqueness of the minimum ----------
print("Pull-off across the transition (dimensionless)")
for lam in (0.01, 0.03, 0.1, 0.3, 1.0, 3.0, 10.0, 30.0, 100.0):
    t, A, P, D = pull_off(lam)
    lo, hi = bracket(lam)
    ts = np.geomspace(lo, hi, 20001)
    assert np.count_nonzero(np.diff(np.sign(load_slope(ts, lam)))) == 1
    assert abs(curve(ts, lam)[1].min() - P) < 1e-5
    print(f"lambda={lam:g}: P_c={P:.5f}, A={A:.4f}, "
          f"c/a={np.sqrt(1 + t*t):.5g}, approach={D:.4f}")
lams = np.geomspace(0.01, 100, 60)
loads = np.array([pull_off(x)[2] for x in lams])
assert np.all(np.diff(loads) > 0) and loads[0] > -2 and loads[-1] < -1.5

# ---------- limits and their corrections ----------
k = 4 / 3 * (pi / 2 - 1)
c_small = 4 * k / np.sqrt(pi)
c_cubic = -(4 * k**2 / pi + 4 * pi**3 / 27)
lam = 0.01
t, A, P, D = pull_off(lam)
num_small = (P + 2) / lam**1.5
num_cubic = (P + 2 - c_small * lam**1.5) / lam**3
assert abs(num_small / c_small - 1) < 0.01
assert abs(num_cubic / c_cubic - 1) < 0.05
assert abs(A / (2 * pi * lam / 3) - 1) < 0.01
print(f"DMT side, lambda^1.5 coefficient: numeric {num_small:.4f}, "
      f"series {c_small:.4f}")
print(f"DMT side, lambda^3 coefficient: numeric {num_cubic:.3f}, "
      f"series {c_cubic:.3f}")
print(f"DMT side, A_c/lambda: numeric {A/lam:.4f}, series {2*pi/3:.4f}")
lam = 100.0
t, A, P, D = pull_off(lam)
c_large = -(1.5)**(2 / 3) / 8
num_large = (P + 1.5) * lam**2
assert abs(num_large / c_large - 1) < 0.01 and abs(A**3 - 1.5) < 1e-2
print(f"JKR side, lambda^-2 coefficient: numeric {num_large:.4f}, "
      f"series {c_large:.4f}; A_c^3={A**3:.4f}")


def load_at_radius(A, lam):
    x = brentq(lambda y: np.log(curve(np.exp(y), lam)[0] / A),
               np.log(1e-5), np.log(1e6), xtol=1e-13)
    return curve(np.exp(x), lam)[1]


for A in (0.5, 1.0, 1.5):
    assert abs(load_at_radius(A, 1e-3) - (A**3 - 2)) < 0.01
    assert abs(load_at_radius(A, 100.0) - (A**3 - np.sqrt(6) * A**1.5)) < 1e-3

# ---------- branch without contact: uniform stress on a disk ----------
for lam in (0.1, 1.0, 5.0):
    s0, h0 = lam / 2, 2 / (pi * lam)

    def cohesive_load(central_gap):
        def misfit(c):
            bend = disk_displacement(1e-9, c) - disk_displacement(c, c)
            return c * c / 2 + s0 * bend + central_gap - h0
        return -s0 * pi * brentq(misfit, 1e-6, 20)**2
    end_load = cohesive_load(0.0)
    assert abs(end_load - curve(1e5, lam)[1]) < 1e-4
    assert cohesive_load(0.5 * h0) > end_load > pull_off(lam)[2]
    if lam == 1.0:
        print(f"lambda=1, load at end of contact (a=0): {end_load:.4f}")

# ---------- ring solver against the formulas ----------
lam, t = 1.0, 1.0
A, P, D = curve(t, lam)
ring_P, ring_D, ring_a, rr, pressure = ring_solution(
    A * np.sqrt(1 + t * t), lam, ring_tables(400))
inner = rr < A / 2
root = np.sqrt(A**2 - rr[inner]**2)
formula_p = (2 * ES_UNIT / pi * root
             - lam / pi * np.arctan(A * t / root))
p_error = np.max(np.abs(pressure[inner] - formula_p))
assert abs(ring_P - P) < 0.01 and abs(ring_D - D) < 0.01
assert abs(ring_a - A) < 0.012 and p_error < 0.01
print(f"lambda=1, t=1: load formula {P:.4f}, rings {ring_P:.4f}; "
      f"approach {D:.4f}, rings {ring_D:.4f}")
tables = ring_tables(200)
for lam in (0.3, 1.0, 2.0):
    found = [ring_solution(c, lam, tables) for c in np.arange(0.8, 2.8, 0.025)]
    ring_min = min(s[0] for s in found if s is not None)
    P = pull_off(lam)[2]
    assert abs(ring_min - P) < 0.01
    print(f"Pull-off, lambda={lam:g}: formula {P:.4f}, rings {ring_min:.4f}")

# ---------- particles on a silica wafer in water (rough inputs) ----------
R, w, h0, T = 50e-9, 0.020, 0.30e-9, 298.0
E_wafer, nu_wafer = 70e9, 0.17


def contact_case(radius, Es, reach):
    K, s0 = 4 * Es / 3, w / reach
    lam = 2 * s0 * (radius / (pi * w * K**2))**(1 / 3)
    L = (pi * w * radius**2 / K)**(1 / 3)
    t, A, P, D = pull_off(lam)
    return lam, L, s0, t, A * L, P, D * L**2 / radius


print(f"Example: R={R*1e9:.0f} nm, w={w*1e3:.0f} mJ/m2, h0={h0*1e9:.2f} nm, "
      f"s0={w/h0/1e6:.1f} MPa, T={T:.0f} K")
print(f"Wafer: E={E_wafer/1e9:.0f} GPa, Poisson ratio {nu_wafer}")
print(f"DMT force {2*pi*w*R*1e9:.3f} nN, JKR force {1.5*pi*w*R*1e9:.3f} nN")
materials = (("silica", 70e9, 0.17, 5e9),
             ("polystyrene", 3e9, 0.34, 0.1e9),
             ("polyurethane", 0.1e9, 0.45, 0.02e9))
results = {}
for name, E, nu, strength in materials:
    Es = 1 / ((1 - nu**2) / E + (1 - nu_wafer**2) / E_wafer)
    lam, L, s0, t, a, P, delta = contact_case(R, Es, h0)
    c = a * np.sqrt(1 + t * t)
    force = -P * pi * w * R

    def depth(s):
        if s < a:
            return delta - s * s / R
        return -2 * s0 / Es * np.sqrt(max(c * c - s * s, 0.0))
    # dimensional check: load and edge gap by quadrature of punch depths
    phi = np.arcsin(a / c)
    u_edge = 2 / pi * sum(
        quad(lambda x: depth(c * np.sin(x)) * 1e9, x0, x1)[0]
        for x0, x1 in ((0, phi), (phi, pi / 2))) * 1e-9
    total = 2 * Es * c * sum(
        quad(lambda x: depth(c * np.sin(x)) * 1e9 * np.cos(x), x0, x1)[0]
        for x0, x1 in ((0, phi), (phi, pi / 2))) * 1e-9
    assert abs((c * c / (2 * R) - delta + u_edge) / h0 - 1) < 1e-5
    assert abs(-total / force - 1) < 1e-5
    # state at zero external load
    t0 = brentq(lambda x: curve(x, lam)[1], bracket(lam)[0], t)
    a0 = curve(t0, lam)[0] * L
    peak = 2 * Es * a0 / (pi * R) - 2 * s0 / pi * np.arctan(t0)
    results[name] = (Es, force)
    print(f"{name}: E={E/1e9:g} GPa, nu={nu}, E*={Es/1e9:.3f} GPa, "
          f"lambda={lam:.4f}")
    print(f"  pull-off {force*1e9:.3f} nN (P_c={P:.4f}), a={a*1e9:.3f} nm, "
          f"c={c*1e9:.3f} nm, approach={delta*1e9:.3f} nm")
    print(f"  pull per projected area {force/(pi*R*R)/1e6:.3f} MPa")
    print(f"  zero load: a={a0*1e9:.2f} nm, a/R={a0/R:.3f}, peak pressure "
          f"{peak/1e6:.1f} MPa, rough strength {strength/1e6:.0f} MPa")

# ---------- size of neglected effects ----------
Es_silica, F_silica = results["silica"]
tip, height = 5e-9, 1e-9
assert height > h0
tip_case = contact_case(tip, Es_silica, h0)
F_tip = -tip_case[5] * pi * w * tip
print(f"Silica on one asperity, radius {tip*1e9:.0f} nm, height "
      f"{height*1e9:.0f} nm: {F_tip*1e9:.3f} nN, "
      f"ratio to smooth {F_tip/F_silica:.3f}")
psi, salt, eps_r = 0.040, 1.0, 78.0
eps = eps_r * const.epsilon_0
kappa = np.sqrt(2 * const.e**2 * const.N_A * salt / (eps * const.k * T))
plate_integral = quad(lambda x: 0.5 / np.cosh(x / 2)**2, 0, 60)[0]
F_layer = 2 * pi * R * eps * kappa * psi**2
assert abs(2 * pi * R * eps * kappa * psi**2 * plate_integral
           / F_layer - 1) < 1e-7
print(f"Double layer: potential {psi*1e3:.0f} mV, salt {salt:.0f} mmol/L, "
      f"relative permittivity {eps_r:.0f}, Debye length {1e9/kappa:.2f} nm")
print(f"Double-layer repulsion at contact {F_layer*1e9:.4f} nN, "
      f"ratio to silica pull-off {F_layer/F_silica:.4f}")
print(f"Silica pull-off force times h0, over kT: "
      f"{F_silica*h0/(const.k*T):.0f}")
Es_ps, F_ps = results["polystyrene"]
wide = contact_case(R, Es_ps, 2 * h0)
F_wide = -wide[5] * pi * w * R
print(f"Polystyrene with h0 doubled at fixed w: lambda={wide[0]:.4f}, "
      f"pull-off {F_wide*1e9:.3f} nN, change {100*(F_wide/F_ps-1):.1f} %")
print("all tests passed")
```

Output:

```
Pull-off across the transition (dimensionless)
lambda=0.01: P_c=-1.99829, A=0.0209, c/a=539.4, approach=-0.1499
lambda=0.03: P_c=-1.99122, A=0.0623, c/a=104.33, approach=-0.2561
lambda=0.1: P_c=-1.95059, A=0.1992, c/a=17.727, approach=-0.4304
lambda=0.3: P_c=-1.81556, A=0.4966, c/a=4.0964, approach=-0.5425
lambda=1: P_c=-1.60073, A=0.9038, c/a=1.4716, approach=-0.4842
lambda=3: P_c=-1.51676, A=1.0974, c/a=1.0682, approach=-0.4445
lambda=10: P_c=-1.50162, A=1.1399, c/a=1.0065, approach=-0.4375
lambda=30: P_c=-1.50018, A=1.1442, c/a=1.0007, approach=-0.4369
lambda=100: P_c=-1.50002, A=1.1447, c/a=1.0001, approach=-0.4368
DMT side, lambda^1.5 coefficient: numeric 1.7122, series 1.7175
DMT side, lambda^3 coefficient: numeric -5.317, series -5.331
DMT side, A_c/lambda: numeric 2.0910, series 2.0944
JKR side, lambda^-2 coefficient: numeric -0.1638, series -0.1638; A_c^3=1.4998
lambda=1, load at end of contact (a=0): -0.8683
lambda=1, t=1: load formula -1.5781, rings -1.5781; approach -0.3311, rings -0.3311
Pull-off, lambda=0.3: formula -1.8156, rings -1.8151
Pull-off, lambda=1: formula -1.6007, rings -1.6007
Pull-off, lambda=2: formula -1.5346, rings -1.5345
Example: R=50 nm, w=20 mJ/m2, h0=0.30 nm, s0=66.7 MPa, T=298 K
Wafer: E=70 GPa, Poisson ratio 0.17
DMT force 6.283 nN, JKR force 4.712 nN
silica: E=70 GPa, nu=0.17, E*=36.042 GPa, lambda=0.0935
  pull-off 6.142 nN (P_c=-1.9550), a=0.278 nm, c=5.424 nm, approach=-0.018 nm
  pull per projected area 0.782 MPa
  zero load: a=1.98 nm, a/R=0.040, peak pressure 854.7 MPa, rough strength 5000 MPa
polystyrene: E=3 GPa, nu=0.34, E*=3.240 GPa, lambda=0.4658
  pull-off 5.441 nN (P_c=-1.7320), a=2.165 nm, c=5.566 nm, approach=-0.117 nm
  pull per projected area 0.693 MPa
  zero load: a=4.99 nm, a/R=0.100, peak pressure 169.1 MPa, rough strength 100 MPa
polyurethane: E=0.1 GPa, nu=0.45, E*=0.125 GPa, lambda=4.0760
  pull-off 4.742 nN (P_c=-1.5094), a=10.952 nm, c=11.368 nm, approach=-0.847 nm
  pull per projected area 0.604 MPa
  zero load: a=17.57 nm, a/R=0.351, peak pressure 18.9 MPa, rough strength 20 MPa
Silica on one asperity, radius 5 nm, height 1 nm: 0.624 nN, ratio to smooth 0.102
Double layer: potential 40 mV, salt 1 mmol/L, relative permittivity 78, Debye length 9.59 nm
Double-layer repulsion at contact 0.0362 nN, ratio to silica pull-off 0.0059
Silica pull-off force times h0, over kT: 448
Polystyrene with h0 doubled at fixed w: lambda=0.2329, pull-off 5.837 nN, change 7.3 %
all tests passed
```
